# Stacking structure factor of 4H-SiC along the 10L row

## The problem

Silicon carbide can be described as a stack of silicon-carbon bilayers. Here a bilayer means a flat sheet of silicon atoms together with the carbon atoms directly above them. Each bilayer can sit in one of three lateral positions, A, B or C, and the polytypes differ in the order of these letters. In 4H-SiC the order is ABCB, repeated. The crystal is described by a hexagonal cell with two edges of length \(a\) at 120° to each other and a height \(c\) that holds four equally spaced bilayers.

In fractions of the cell edges, the positions are

\[
A=(0,0),\qquad B=\left(\tfrac13,\tfrac23\right),\qquad C=\left(\tfrac23,\tfrac13\right),\qquad z_j=\tfrac{j}{4},\quad j=0,1,2,3 .
\]

Replace each bilayer by one scatterer of unit strength. The stacking structure factor of the reflection \(hkL\) is

\[
S=\sum_{j=0}^{3}\exp\left[2\pi i\,(hx_j+ky_j+Lz_j)\right].
\]

**(a)** Evaluate \(S\) for \(h=1\), \(k=0\) and integer \(L\). Show that \(|S|^2\) for \(L=0,1,2,3\) is in the ratio 1:3:9:3.

**(b)** Put the silicon and carbon atoms back. Find the squared structure factor \(|F|^2\) of the same four reflections for X-rays of wavelength \(\lambda=0.154\) nm, with \(a=0.308\) nm and \(c=1.008\) nm. Is the ratio of part (a) still visible?

**(c)** Estimate how far the main neglected effects move the answer to (b), and how thin a perfect crystal must be for \(|F|^2\) to give the intensity.

## Hints

1. On this row the lateral phase depends on \(x_j\) alone. Write it with \(\omega=e^{2\pi i/3}\).
2. Going up by one bilayer multiplies the height phase by \(e^{2\pi iL/4}=i^L\).
3. Add the two B layers first. They are half a cell apart in height.
4. Use \(1+\omega+\omega^2=0\), and treat even and odd \(L\) separately.
5. For part (b), look for a pair of atoms that is repeated without rotation from layer to layer.
6. For part (c), add the waves scattered by all cells of a slab and ask when their sum is as large as the incident wave.

## Solution

### (a) The stacking factor

With \(h=1\) and \(k=0\), the lateral phase factor is \(e^{2\pi i x_j}\). The letters A, B and C therefore carry the factors \(1\), \(\omega\) and \(\omega^2\). The layers A, B, C, B have the height factors \(1\), \(i^L\), \(i^{2L}=(-1)^L\) and \(i^{3L}=(-i)^L\). Hence

\[
S(L)=1+\omega\, i^L+\omega^2(-1)^L+\omega\,(-i)^L .
\]

The two B terms combine, because \(i^L=e^{i\pi L/2}\) and \((-i)^L=e^{-i\pi L/2}\) add to \(2\cos(\pi L/2)\):

\[
S(L)=1+(-1)^L\omega^2+2\omega\cos\frac{\pi L}{2}.
\]

Since \(\omega^3=1\), we have \((\omega-1)(1+\omega+\omega^2)=\omega^3-1=0\). The first factor is not zero, so \(1+\omega+\omega^2=0\).

**Even \(L\).** Here \((-1)^L=1\) and \(1+\omega^2=-\omega\), so

\[
S=-\omega+2\omega\cos\frac{\pi L}{2}=\omega\left(2\cos\frac{\pi L}{2}-1\right).
\]

For \(L=0\) the cosine is 1, which gives \(S=\omega\) and \(|S|^2=1\). For \(L=2\) the cosine is \(-1\), which gives \(S=-3\omega\) and \(|S|^2=9\).

**Odd \(L\).** The cosine vanishes and \((-1)^L=-1\). With \(\omega^2=-\tfrac12-\tfrac{\sqrt3}{2}i\),

\[
S=1-\omega^2=\frac32+\frac{\sqrt3}{2}i,\qquad |S|^2=\frac94+\frac34=3 .
\]

This holds for both \(L=1\) and \(L=3\). Therefore

\[
|S(0)|^2:|S(1)|^2:|S(2)|^2:|S(3)|^2=1:3:9:3 .
\]

The phases show where the numbers come from. The A and C layers together contribute \(-\omega\) when \(L\) is even. The two B layers contribute \(+2\omega\) at \(L=0\), which opposes this, and \(-2\omega\) at \(L=2\), which reinforces it. The magnitudes are \(2-1=1\) and \(2+1=3\). When \(L\) is odd, the B layers are out of phase with each other and cancel, so A and C alone remain.

The sum of the four squares can be found independently. Let \(p_j\) be the lateral phase factor of layer \(j\). Then

\[
\sum_{L=0}^{3}|S(L)|^2=\sum_{j,j'}p_jp_{j'}^*\sum_{L=0}^{3}i^{L(j-j')}=4\sum_j|p_j|^2=16,
\]

because the inner sum is 4 for \(j=j'\) and zero otherwise. Indeed \(1+3+9+3=16\).

The pattern repeats when \(L\) increases by 4, since \(i^4=1\). It also extends to other rows. For general \(h,k\), layer B carries \(\omega^{h+2k}=\omega^{h-k}\) and layer C carries \(\omega^{2h+k}=\omega^{-(h-k)}\), because multiples of 3 in the exponent have no effect. There are three cases:

- If \(h-k\) leaves remainder 1 on division by 3, the calculation above applies unchanged.
- If it leaves remainder 2, \(\omega\) is replaced by \(\omega^*\). All other coefficients in \(S\) are real, so \(S\) becomes \(S^*\) and \(|S|^2\) is the same.
- If \(h-k\) is divisible by 3, all lateral phases are 1 and \(|S|^2=16,0,0,0\). Such a row does not see the letters at all.

### (b) The atoms

**A repeated pair.** Take as the unit a silicon atom and the carbon atom directly above it, at distance \(b\). In an ideal tetrahedral structure the four unit vectors along the bonds of an atom add to zero. If one lies along the axis, the other three each have axial component \(u\) with \(1+3u=0\), so \(u=-\tfrac13\). From the carbon atom, one bond goes down to its silicon partner, and three go up by \(b/3\) to silicon atoms of the next bilayer. The bilayer spacing is thus

\[
\frac c4=b+\frac b3=\frac{4b}{3}\quad\Longrightarrow\quad b=\frac{3c}{16}.
\]

The sideways reach of a slanted bond is the distance \(a/\sqrt3\) between two different letters. Hence \(b^2-b^2/9=a^2/3\), or \(b=a\sqrt{3/8}\), and the ideal ratio is \(c/a=16b/(3a)=3.266\). The cell chosen here has \(c/a=3.273\), which is 0.2% larger. We keep the carbon height at \(3c/16\). A height larger by \(0.001c\) would change \(|F|^2\) below by about 1% at \(L=2\) and \(L=3\).

In this model all four pairs are copies of one another, shifted but not rotated. Symmetry does not require the bond in the B layers to equal the bond in the A and C layers; we take them equal. With atomic form factors \(f_{\rm Si}\) and \(f_{\rm C}\), the pair factor comes out of the sum over layers:

\[
F=S\,G,\qquad G=f_{\rm Si}+f_{\rm C}\,e^{2\pi iL\cdot 3/16}=f_{\rm Si}+f_{\rm C}\,e^{3\pi iL/8}.
\]

For real form factors,

\[
|G|^2=f_{\rm Si}^2+f_{\rm C}^2+2f_{\rm Si}f_{\rm C}\cos\frac{3\pi L}{8}.
\]

**Scattering vector.** The planes of the reflection 100 are \(a\sqrt3/2\) apart, so the lateral part of the scattering vector is \(4\pi/(\sqrt3a)\). The axial part is \(2\pi L/c\), and the two are perpendicular:

\[
Q^2=\left(\frac{4\pi}{\sqrt3\,a}\right)^2+\left(\frac{2\pi L}{c}\right)^2,\qquad Q=\frac{4\pi\sin\theta}{\lambda}.
\]

The second relation holds because the wave keeps its length \(2\pi/\lambda\) while turning through \(2\theta\). For \(L=2\), the parts are 23.56 and 12.47 nm⁻¹, so \(Q=26.65\) nm⁻¹. Then \(\sin\theta=0.154\times26.65/(4\pi)=0.327\) and \(2\theta=38.1^\circ\).

**Form factors.** For a spherical electron density \(\rho(r)\), averaging \(e^{i\mathbf Q\cdot\mathbf r}\) over directions gives \(\tfrac12\int_{-1}^{1}e^{iQru}\,du=\sin(Qr)/(Qr)\), so

\[
f(Q)=\int\rho(r)\,\frac{\sin Qr}{Qr}\,d^3r .
\]

The densities are those of free atoms in the unrestricted Hartree-Fock approximation with the aug-cc-pVTZ basis, averaged over directions. This level omits electron correlation, relativity and the change of density on bonding. For \(L=2\) it gives \(f_{\rm Si}=9.451\) and \(f_{\rm C}=3.421\) electrons. With \(\cos(3\pi/4)=-0.7071\),

\[
|G|^2=89.32+11.70-45.72=55.30,\qquad |F|^2=9\times55.30=497.7 .
\]

The four reflections compare as follows, with \(|G|^2\) and \(|F|^2\) in electrons squared. More digits are kept than the model's accuracy justifies, so that the arithmetic can be followed. The larger basis aug-cc-pVQZ changes \(|F|^2\) by at most about 0.1%.

| \(L\) | \(\lvert S\rvert^2\) | \(\lvert G\rvert^2\) | \(\lvert F\rvert^2\) | relative to \(L=0\) |
|---|---|---|---|---|
| 0 | 1 | 187.3 | 187.3 | 1 |
| 1 | 3 | 136.9 | 410.5 | 2.19 |
| 2 | 9 | 55.3 | 497.7 | 2.66 |
| 3 | 3 | 39.3 | 117.8 | 0.63 |

The ratio 1:3:9:3 is not visible in \(|F|^2\). The reflection \(L=3\) is even weaker than \(L=0\), although its stacking factor is three times larger in square. The main cause is the phase between silicon and carbon. If the two atoms scattered in phase at \(L=3\), \(|G|^2\) would be \((9.006+3.085)^2=146.2\), which is 22% below the value at \(L=0\). The actual phase, with cosine \(-0.924\), lowers it further to 39.3. To recover the stacking ratio from data, one must divide each \(|F|^2\) by its own \(|G|^2\).

### (c) What the model leaves out

**Bonding.** Carbon attracts electrons from silicon. As a simple test, move one whole electron, using the free ions Si⁺ and C⁻. The relative values become 1 : 2.19 : 2.67 : 0.64. The largest change is about 2%, at \(L=3\). This test does not include the reshaping of the valence charge in the crystal, and it understates the effect. Cubic SiC has its reflections 111 and 200 on the same row, at \(|L|=\tfrac43\) and \(\tfrac83\) (see Variation 1). A local-density calculation of that crystal in a small basis changes \(|G|^2\) there by roughly \(+4\%\) and \(-9\%\) relative to superposed free atoms. These figures are rough and refer to another polytype, but they indicate that bonding can move the table by several per cent, about as much as anomalous scattering below.

**Thermal motion.** If an atom is displaced by \(u\) along \(\mathbf Q\), with a Gaussian distribution, its mean phase factor is \(e^{-Q^2\langle u^2\rangle/2}\). The intensity carries the square of this. With the usual parameter \(B=8\pi^2\langle u^2\rangle\), taken equal for both elements, the intensity factor is \(e^{-Q^2B/(8\pi^2)}\). A rough value \(B=0.002\) nm² gives 0.986 at \(L=0\) and 0.977 at \(L=3\), so their ratio moves by 0.9%. Unequal values matter, because \(G\) is nearly a difference of the two form factors at \(L=3\). With \(B=0.002\) nm² for silicon and \(0.003\) nm² for carbon the ratio moves by 0.2%, and with the values exchanged by 2.0%.

**Anomalous scattering.** Inner electrons do not respond as free charges, which adds a complex correction \(f'+if''\) to \(f_{\rm Si}\). With rough values of 0.3 electron for each part, \(|F|^2\) rises by 4.5% at \(L=0\) and by 10.6% at \(L=2\), so the relative value at \(L=2\) grows from 2.66 to 2.81. The imaginary part adds the cross term \(2f''f_{\rm C}\sin(3\pi L/8)\) to \(|G|^2\), and this changes sign with \(L\). Since \(S(-L)=S(L)\), the reflections \(L\) and \(-L\) now differ through \(G\) alone, by 4.9% of their mean at \(L=2\). This difference reveals which way the silicon-carbon pairs point.

**Geometry of the measurement.** Suppose the crystal turns steadily about the normal to the scattering plane, and the whole spot is collected. Let \(\mathbf k\) be the incident wave vector. Turning by \(d\alpha\) changes \(|\mathbf k+\mathbf Q|^2\) by \(2kQ\cos\theta\,d\alpha\) in magnitude, hence \(|\mathbf k+\mathbf Q|\) by \(Q\cos\theta\,d\alpha=k\sin2\theta\,d\alpha\). The time spent near reflection is proportional to \(1/\sin2\theta\). For an unpolarised beam, half the intensity has its field in the scattering plane and is reduced by \(\cos^2 2\theta\). The combined factor is

\[
\frac{1+\cos^2 2\theta}{2\sin2\theta}.
\]

Relative to \(L=0\) it equals 0.96, 0.86 and 0.73 for \(L=1,2,3\). Uncorrected intensities would therefore be about 1 : 2.10 : 2.27 : 0.46, with absorption and the other effects of this section left out.

**Multiple scattering.** The law \(|F|^2\) assumes that each wave scatters once. To find its range, consider a thin sheet of scatterers at \(z=0\), driven with phase \(e^{ikx\sin\theta}\). Each emits a wave \(e^{ikr}/r\), which solves \((\nabla^2+k^2)\psi=-4\pi\delta^3(\mathbf r)\). The total for unit density therefore solves

\[
(\nabla^2+k^2)\psi=-4\pi\,\delta(z)\,e^{ikx\sin\theta}.
\]

Try the outgoing wave \(\psi=C\,e^{ikx\sin\theta+ik|z|\cos\theta}\). Its slope in \(z\) jumps by \(2ikC\cos\theta\) at the sheet, and this must equal \(-4\pi\). Hence \(C=2\pi i/(k\cos\theta)=i\lambda/\cos\theta\).

Now take a slab of thickness \(t\) whose reflecting planes stand normal to its surface. It has \(t/V\) cells per unit area, where \(V=0.0828\) nm³ is the cell volume. At the reflecting condition all sheets add in phase. For polarisation normal to the scattering plane, each cell scatters with strength \(r_e|F|\), where \(r_e=2.818\times10^{-6}\) nm is the classical electron radius. The scattered amplitude, relative to the incident one, reaches 1 at

\[
t_1=\frac{V\cos\theta}{r_e\lambda|F|}.
\]

For \(L=2\), \(|F|=\sqrt{497.7}=22.3\) and \(\cos\theta=0.945\), so \(t_1=8.1\) µm. The four values run from 8.1 to 16.3 µm. Well below \(t_1\) the scattered fraction at the peak is about \((t/t_1)^2\). A perfect block 1 µm thick thus diverts about 1.5% of the beam at \(L=2\), and single scattering is a fair approximation.

**The real material.** The cell lengths and the wavelength are chosen inputs, not measured values. They are close to those of 4H-SiC and of a copper X-ray source. A device wafer breaks the assumption of single scattering. A wafer is typically a few hundred micrometres thick, tens of times \(t_1\), and can be nearly perfect over much of that distance. Leaving absorption aside, the single-scattering amplitude would then far exceed the incident one, which is impossible, so the ratios in the table cannot be applied to it. Absorption is also strong over such a thickness at this wavelength. After the corrections described above and one for absorption, the ratios in the table apply approximately to a thin lamella, or to a sample made of small, mutually misaligned blocks. If the sample is a plate wider than the beam, the lit volume also varies as the inverse cosine of the angle of incidence. Relative to \(L=0\) this factor reaches 1.03 for the symmetric cut used above, and lies between 0.96 and 1.9 for a plate cut normal to \(c\), depending on the reflection and the setting. Such a sample must also be thin enough that the blocks reflecting at the same angle do not together weaken the beam noticeably. Stacking faults are a separate matter: a fault changes the sequence of letters, so it alters \(S\) itself.

The numerical output below gives the full set of values.

## Variation 1: other stacking orders

*Find \(|S|^2\) on the same row for the order ABAB, keeping the four-layer cell. Where does a long cubic stack ABCABC… reflect?*

The lateral factors are now \(1,\omega,1,\omega\), so

\[
S=1+(-1)^L+2\omega\cos\frac{\pi L}{2}.
\]

For odd \(L\) both parts vanish. For \(L=0\), \(S=2(1+\omega)=-2\omega^2\) and \(|S|^2=4\). For \(L=2\), \(S=2(1-\omega)\) and \(|S|^2=4\times3=12\). The result is 4, 0, 12, 0, again with sum 16. The zeros reflect the true period, which is two layers. If a sample contains separate regions of ABCB and ABAB, the odd reflections come from ABCB alone.

In the cubic stack, each step up multiplies the phase factor by \(\omega\,e^{2\pi iL/4}\). All layers add in phase when \(\tfrac13+\tfrac L4\) is an integer, that is, at \(L=4n-\tfrac43\). Between 0 and 4 this gives \(L=\tfrac83\). The reversed order ACBACB… has \(\omega^2\) in place of \(\omega\) and gives \(L=\tfrac43\). Neither position coincides with a reflection of the four-layer cell.

## Variation 2: bilayers that are not equally spaced

*Symmetry does not force the B bilayers to lie exactly midway between their neighbours. Shift both upwards by \(\delta c\), as rigid units. How does \(|S|^2\) change?*

Both B terms gain the factor \(e^{i\phi}\) with \(\phi=2\pi L\delta\):

\[
S=1+(-1)^L\omega^2+2\omega e^{i\phi}\cos\frac{\pi L}{2}.
\]

For odd \(L\) the cosine is zero, so the shift has no effect: the B layers remain half a cell apart and still cancel. At \(L=0\) the phase \(\phi\) is zero. At \(L=2\),

\[
S=-\omega\left(1+2e^{i\phi}\right),\qquad |S|^2=1+4+4\cos\phi=5+4\cos\phi\approx9-2\phi^2 .
\]

The change is of second order in the shift, because the contributions are parallel at \(\delta=0\) and a small rotation of one barely shortens their sum. For \(\delta=0.001\), a shift of about 0.001 nm, \(\phi=4\pi\times0.001=0.0126\) and \(|S|^2=8.9997\). The stacking ratio is insensitive to rigid displacements of this size. A change of bond length within the B bilayers alone is different. It breaks the factorisation \(F=SG\) and acts in first order: raising only their carbon atoms by \(0.001c\) lowers \(|F|^2\) at \(L=2\) by 0.7%.

## Computed results

```
Lists run over L = 0, 1, 2, 3 on the row h=1, k=0
Re S: -0.5000, 1.5000, 1.5000, 1.5000
Im S: 0.8660, 0.8660, -2.5981, 0.8660
|S|^2: 1.000, 3.000, 9.000, 3.000
sum of |S|^2: 16.000
|S|^2 for stacking ABAB: 4.000, 0.000, 12.000, 0.000
a = 0.308 nm, c = 1.008 nm, wavelength = 0.154 nm
c/a = 3.2727, ideal c/a = 3.2660
cell volume = 0.08281 nm^3
Q (1/nm): 23.556, 24.367, 26.651, 30.076
plane spacing (nm): 0.2667, 0.2579, 0.2358, 0.2089
scattering angle 2 theta (deg): 33.56, 34.75, 38.13, 43.26
f_Si (electrons): 9.922, 9.792, 9.451, 9.006
f_C (electrons): 3.763, 3.670, 3.421, 3.085
cos(3 pi L/8): 1.0000, 0.3827, -0.7071, -0.9239
|G|^2 (electrons^2): 187.27, 136.85, 55.30, 39.28
|F|^2 (electrons^2): 187.3, 410.5, 497.7, 117.8
|F|^2 relative to L=0: 1.000, 2.192, 2.657, 0.629
same, one electron moved Si to C: 1.000, 2.191, 2.669, 0.640
thermal parameter B = 0.0020 nm^2
thermal intensity factor: 0.9860, 0.9851, 0.9822, 0.9773
Si dispersion correction = 0.3+0.3j electrons
change of |F|^2 by dispersion (%): 4.48, 6.53, 10.58, 8.06
difference between L and -L (%): 0.00, 2.83, 4.86, -3.28
shift of both B bilayers = 0.0010 c = 0.001008 nm
|S|^2 after the shift: 1.00000, 3.00000, 8.99968, 3.00000
Lorentz-polarisation factor: 1.533, 1.469, 1.311, 1.117
same, relative to L=0: 1.000, 0.959, 0.855, 0.729
classical electron radius = 2.8179e-06 nm
thickness t1 for unit amplitude (um): 13.35, 8.99, 8.08, 16.34
```
